# Roughness-limited conductivity of a quantized film

Electrons of isotropic mass $m$ move freely in the plane $\mathbf r=(x,y)$ of a film and are confined in $z$ by two hard walls. One wall is smooth and lies at $z=0$. The other lies at $z=d+h(\mathbf r)$, where $h$ is a random height with zero mean and

$$\langle h(\mathbf r)h(0)\rangle=\Delta^2e^{-r^2/\xi^2}.$$

The roughness is shallow, $\Delta\ll d$ and $\Delta\ll\xi$. Occupations are those of zero temperature and the spin degeneracy is 2. Transport is treated with the Boltzmann equation, which leaves out quantum interference between scattering paths and hence localization. Equations are in Hartree atomic units ($\hbar=e=m_e=1$), so a conductivity is in units of $e^2/\hbar$ per length. Without roughness the states are

$$\phi_n(z)e^{i\mathbf k\cdot\mathbf r}/\sqrt A,\quad \phi_n=\sqrt{2/d}\,\sin(n\pi z/d),\quad E=\frac{1}{2m}\left[k^2+\left(\frac{n\pi}{d}\right)^2\right],$$

with $A$ the film area. The question is how the conductivity depends on $d$ when the rough wall is the one source of scattering.

## (a) What matrix element does the rough wall produce?

The perturbation moves a boundary, so it cannot be written directly as a small potential. First flatten the wall. Set $u=zd/(d+h)$ and $\psi(\mathbf r,z)=\sqrt{d/(d+h)}\,\chi(\mathbf r,u)$; the prefactor preserves the norm. To first order in $h$,

$$\psi=(1+hG)\chi,\qquad G=-\frac1d\left(z\partial_z+\tfrac12\right).$$

Inserting this in $H_0\psi=E\psi$, with $H_0=-\nabla^2/2m$, and multiplying by $1-hG$ gives $(H_0+V)\chi=E\chi$ with $V=H_0hG-hGH_0$. Now $\chi$ vanishes on flat walls.

Take an initial state $i$ and a final state $f$ of equal energy $E$, and write $\eta=hG\,i$. Then

$$\langle f|V|i\rangle=\langle f|H_0\eta\rangle-E\langle f|\eta\rangle.$$

Integrating by parts twice moves $H_0$ onto $f$, which yields $E\langle f|\eta\rangle$ and cancels the second term. What remains is the surface term

$$-\frac1{2m}\int d^2r\,\big[f^*\partial_z\eta-(\partial_zf^*)\eta\big]_{z=0}^{z=d}.$$

Here $f^*=0$ on both walls. At $z=0$, $\eta=0$ as well. At $z=d$, $i=0$ leaves $\eta=-h\,\partial_zi$. With $h_{\mathbf q}=\int d^2r\,h\,e^{-i\mathbf q\cdot\mathbf r}$ and $\mathbf q=\mathbf k'-\mathbf k$,

$$V_{n'n}=-\frac{h_{\mathbf q}}{2mA}\phi_{n'}'(d)\phi_n'(d).$$

Since $\phi_n'(d)=(-1)^n\sqrt{2/d}\,(n\pi/d)$,

$$|V_{n'n}|=\frac{\pi^2nn'}{md^3}\frac{|h_{\mathbf q}|}{A}.$$

For a uniform shift $h$ and $n'=n$ the signed result is $-\pi^2n^2h/(md^3)$, which is $h\,dE_n/dd$, as it must be.

## (b) What is the lifetime of an electron in subband $n$?

The Fourier transform of the height correlation gives

$$\langle|h_{\mathbf q}|^2\rangle=A\,W(q),\qquad W(q)=W e^{-q^2\xi^2/4},\qquad W=\pi\Delta^2\xi^2.$$

Assume $k_F\xi\ll1$, so that $W(q)\approx W$ for all transfers on the Fermi surface. Let $N$ subbands be occupied. Spin is conserved, and the golden rule reads

$$\frac1{\tau_n}=2\pi\sum_{n'=1}^{N}\int\frac{A\,d^2k'}{(2\pi)^2}\left(\frac{\pi^2nn'}{md^3}\right)^2\frac{W}{A}\,\delta(E-E').$$

Each subband has the density of states $\int d^2k'\,\delta(E-E')/(2\pi)^2=m/2\pi$ per spin. Hence

$$\frac1{\tau_n}=\frac{\pi^4W}{md^6}\,n^2S_N,\qquad S_N=\sum_{n'=1}^Nn'^2=\frac{N(N+1)(2N+1)}6.$$

High subbands press harder on the wall and decay faster. If both walls are rough and uncorrelated, the cross terms average to zero and $W$ is the sum of the two strengths.

## (c) What is the conductivity for $N$ subbands?

Let the field exert a force $F$ along $x$. Write the change of occupation as $(-\partial f_0/\partial E)F\lambda_n\cos\varphi$, with $\varphi$ the angle of $\mathbf k$. If $P_{nn'}$ is the scattering rate, the steady-state Boltzmann equation is

$$v_n\cos\varphi=\sum_{n'}\int\frac{d\varphi'}{2\pi}P_{nn'}\,(\lambda_n\cos\varphi-\lambda_{n'}\cos\varphi').$$

For $W(q)=W$ the rate does not depend on $\varphi'$. The second term then averages to zero and $\lambda_n=v_n\tau_n$. With $v_n=k_n/m$, $k_n^2=k_F^2-(n\pi/d)^2$, a density of states $m/\pi$ including spin, and $\langle\cos^2\varphi\rangle=\tfrac12$,

$$\sigma=\frac1d\sum_n\frac m\pi\,\frac{v_n^2\tau_n}2=\sum_n\frac{k_n^2\tau_n}{2\pi md}.$$

Inserting $\tau_n$, the mass cancels:

$$\boxed{\sigma=\frac{d^5}{2\pi^5WS_N}\sum_{n=1}^N\frac{k_n^2}{n^2}}$$

This treats subbands as distinct, so level broadening must be smaller than their spacing. For large $N$, with $S_N\approx N^3/3$ and $N\approx k_Fd/\pi$, the top subband has $1/\tau_N\approx Wk_F^5/(3\pi md)$ and spacing $\pi k_F/(md)$. Their ratio is $Wk_F^4/(3\pi^2)$, so $Wk_F^4\ll3\pi^2$ is required. With one subband the condition is that $k_1$ times the path length be large.

## (d) How does $\sigma$ scale with one subband, and what happens when the second opens?

For $N=1$, $\sigma=d^5k_1^2/(2\pi^5W)$. The scaling depends on what is held fixed. The volume density $n_3$ obeys $2\pi n_3d=\sum_nk_n^2$, so $k_1^2=2\pi n_3d$ and

$$\sigma=\frac{n_3d^6}{\pi^4W}\qquad(N=1,\ n_3\text{ fixed}).$$

At fixed sheet density $n_3d$ the conductivity goes as $d^5$, while the mobility $\sigma/n_3=d^6/(\pi^4W)$ still goes as $d^6$. The six powers come from squaring the $d^{-3}$ of the matrix element.

Subband $N+1$ opens when $k_F=(N+1)\pi/d$. At that point

$$2\pi n_3d=\frac{\pi^2}{d^2}\left[N(N+1)^2-S_N\right]=\frac{\pi^2}{d^2}\frac{N(N+1)(4N+5)}6,$$

$$d^3=\frac{\pi N(N+1)(4N+5)}{12\,n_3}.$$

The new subband is empty at its opening and carries no current, but it at once offers final states. The sum over $k_n^2/n^2$ is continuous while $S_N$ jumps to $S_{N+1}$. The conductivity is therefore multiplied by $S_N/S_{N+1}$, which is $1/5$ at the second subband. For large $N$ the relative fall is about $3/N$.

## (e) What is the law for many subbands, and how is it approached?

Put $x=k_Fd/\pi=N+f$, with $0\le f<1$. Then $k_n^2/k_F^2=1-n^2/x^2$, and the boxed formula becomes

$$\frac{4Wk_F}{d^2}\sigma=\frac{2x^3}{\pi^2S_N}\left[\sum_{n=1}^N\frac1{n^2}-\frac N{x^2}\right].$$

For large $N$, $S_N=\frac{N^3}3(1+\frac3{2N}+\dots)$ and $\sum1/n^2=\frac{\pi^2}6-\frac1N+\dots$, while $N/x^2=1/N+\dots$. The right side is therefore

$$\left(1+\frac{3f}N\right)\left(1-\frac3{2N}\right)\left(1-\frac{12}{\pi^2N}\right)+O(N^{-2}),$$

and it tends to 1:

$$\sigma\to\frac{d^2}{4Wk_F}\qquad(N\to\infty).$$

The powers are easy to trace: $\tau_1\propto d^6/N^3\propto d^3$, and division by $d$ gives $d^2$. The sum converges at small $n$, so grazing electrons carry the current; the lowest subband alone supplies the fraction $6/\pi^2\approx0.61$.

At fixed density $k_F$ also shifts. From $2\pi n_3d=\sum_nk_n^2$,

$$n_3=\frac{k_F^3}{2\pi^2}\left[\frac Nx-\frac{S_N}{x^3}\right]=\frac{k_F^3}{3\pi^2}\left(1-\frac3{4x}+\dots\right),$$

because the terms in $f$ cancel at this order. With $k_0=(3\pi^2n_3)^{1/3}$ this means $k_0/k_F=1-1/(4x)+\dots$, and

$$\frac{4Wk_0}{d^2}\sigma=1+\frac1x\left(3f-\frac74-\frac{12}{\pi^2}\right)+\dots$$

The approach is a sawtooth. Averaged over $f$, the bracket is $-1.47$, so the mean curve reaches $d^2$ from below.

If $k_F\xi$ is not small, the in-scattering term of part (c) returns. An estimate shows that it does not change the power. With $\lambda_n\propto1/(n^2N^3)$, the in-scattering sum $\sum n'^2\lambda_{n'}$ is of order $N/N^3$, which changes $\lambda_n$ by a relative amount $n^2/N^2$. Weighted with $1/n^2$ and summed, this alters $\sigma$ by a relative amount of order $1/N$. The $d^2$ law survives, with $W$ replaced by an average of $W(q)$ over final states.

## (f) What does classical theory with constant specularity give?

Let the rough wall reflect specularly with probability $p<1$, and let $\ell$ be the bulk mean free path. Reflection in the smooth wall unfolds the film into one of thickness $D=2d$ with two rough walls. An electron with cosine $u$ to the normal travels $D/u$ between rough reflections.

The mean path over which it has gathered momentum from the field, at distance $s$ after its last rough reflection, is

$$L(s)=\ell(1-e^{-s/\ell})+e^{-s/\ell}pL_0,\qquad L_0=L(D/u).$$

With $E=e^{-D/(u\ell)}$, setting $s=D/u$ gives $L_0=\ell(1-E)/(1-pE)$. Averaging over $s$,

$$L=\ell\left[1-\frac{u\ell}D\,\frac{(1-p)(1-E)}{1-pE}\right],\qquad \sigma=\frac{k_F^2}{2\pi^2}\int_0^1(1-u^2)L\,du.$$

The second expression is the density of states $mk_F/\pi^2$ times the Fermi-surface average of $v_x^2\tau$, with $L=v_F\tau$; together they are the Fuchs-Sondheimer result. As $\ell\to\infty$ at fixed $u$, $L(s)\to s+pL_0$ and $L_0\to D/[u(1-p)]$. The average is

$$L\to\frac Du\left(\frac12+\frac p{1-p}\right)=\frac D{2u}\,\frac{1+p}{1-p}.$$

The integral over $du/u$ diverges at grazing angles and is cut off at $u\sim D/\ell$. Thus

$$\sigma\approx\frac{k_F^2\,2d}{4\pi^2}\,\frac{1+p}{1-p}\ln\frac\ell{2d}+\text{const}\times k_F^2d,$$

which is infinite at infinite bulk mean free path.

## (g) What removes the divergence?

One might credit an angle-dependent specularity. The quantum rate fixes it. For many subbands, with $k_z=n\pi/d=k_Fu$, part (b) gives $1/\tau=Wk_z^2k_F^3/(3\pi md)$. The rough wall is struck at the rate $k_z/(2md)$, so the loss per reflection is

$$1-p(u)=\frac{2Wk_F^4}{3\pi}\,u.$$

Grazing electrons are reflected almost specularly, which makes the classical divergence worse. Write $\epsilon=1-p$ and $a=D/(u\ell)$. For $\epsilon\ll1$ the formula for $L$ reduces to $\ell/(1+\epsilon/a)$: for small $a$, $1-E\approx a$ gives $L/\ell=a/(a+\epsilon)$, and otherwise $\epsilon/a$ is itself a small correction. Since $\epsilon/a=\ell bu^2$ with $b=Wk_F^4/(3\pi d)$, for $\ell b\gg1$

$$\sigma\approx\frac{k_F^2}{2\pi^2}\int_0^\infty\frac{\ell\,du}{1+\ell bu^2}=\frac{k_F^2}{4\pi}\sqrt{\frac\ell b}=\frac14\sqrt{\frac{3\ell d}{\pi W}}.$$

This grows as $\sqrt\ell$. The finite quantum answer comes from discreteness: $k_z$ cannot be smaller than $\pi/d$. The integral over $u$ is really a sum from $n=1$, and its first term saturates when $\ell$ exceeds the roughness path of the lowest subband,

$$\ell_1=v_F\tau_1=\frac{3d^3}{\pi Wk_F^2}.$$

The $d^2$ law therefore needs $\ell\gg\ell_1\propto d^3$, a demand that stiffens quickly with thickness.

## (h) What are the numbers for a GaAs well?

Take rough typical values for GaAs between AlAs barriers: $m=0.067$, $\Delta=0.3$ nm, $\xi=3$ nm, $n_3=5\times10^{17}$ cm$^{-3}=5\times10^{-4}$ nm$^{-3}$. Occupations are still those of zero temperature. Then $W=\pi(0.3)^2(3)^2=2.545$ nm$^4$, $k_0=0.2455$ nm$^{-1}$ and $Wk_0^4=0.009$. Since $k_0\xi=0.74$ is not small, the approximation $W(q)=W$ used in the tables is only rough here: keeping the finite $\xi$ would raise the conductivities in the first table by 16 to 51%. For $d=10$ nm,

$$\frac\sigma{n_3}=\frac{10^6}{97.41\times2.545}\ \mathrm{nm^2}\times\frac e\hbar=6.13\times10^4\ \mathrm{cm^2/Vs},$$

using $(e/\hbar)\,\mathrm{nm^2}=15.19$ cm$^2$/Vs. For other thicknesses $k_F$ is found numerically from the density condition. The last column is $4Wk_0\sigma/d^2$.

| $d$ (nm) | $N$ | $\sigma$ (S/cm) | ratio |
|---|---|---|---|
| 7 | 1 | $5.78\times10^2$ | 0.012 |
| 14 | 1 | $3.70\times10^4$ | 0.194 |
| 20 | 1 | $3.14\times10^5$ | 0.807 |
| 28 | 2 | $3.72\times10^5$ | 0.487 |
| 112 | 9 | $8.84\times10^6$ | 0.724 |
| 224 | 17 | $4.70\times10^7$ | 0.962 |
| 448 | 35 | $1.84\times10^8$ | 0.940 |

Doubling $d$ from 7 to 14 nm multiplies $\sigma$ by 64. From 20 to 28 nm it hardly grows, because the second subband opens at 21.1 nm. The low ratio at 112 nm has the same origin: the formula of part (d) puts the ninth opening at 111.7 nm. So close to an opening the value is sensitive to temperature: the Fermi energy lies only 0.16 meV above the ninth subband edge, while the thermal energy at 4.2 K is 0.36 meV. Thermal smearing then raises the ratio to about 0.84. At 448 nm the lowest subband carries 63% of the current.

At $d=112$ nm the large-$N$ formula gives $\ell_1=8.2$ mm; with the nine subbands actually occupied, $v_F\tau_1$ is 7.1 mm. Adding a bulk rate $v_F/\ell$ to each $1/\tau_n$, and evaluating the classical integrals numerically, gives in S/cm:

| $\ell/\ell_1$ | quantum | classical, $p(u)$ | classical, $p=0.5$ |
|---|---|---|---|
| $10^{-2}$ | $3.4\times10^5$ | $3.8\times10^5$ | $1.3\times10^4$ |
| $1$ | $5.7\times10^6$ | $9.9\times10^6$ | $2.6\times10^4$ |
| $10^2$ | $8.8\times10^6$ | $1.1\times10^8$ | $3.8\times10^4$ |
| $10^4$ | $8.8\times10^6$ | $1.1\times10^9$ | $5.0\times10^4$ |

The quantum value saturates. The classical one with $p(u)$ approaches tenfold growth per factor 100 in $\ell$, and the one with constant $p$ gains equal steps of $1.2\times10^4$.

A real well departs from the model in ways that matter. With a barrier of 1 eV and barrier mass 0.15, the squared slope $(dE_1/dd)^2$ of the finite well replaces the hard-wall value; this multiplies the mobility by 5.2 at 7 nm and by 2.4 at 14 nm. Static Thomas-Fermi screening by the lowest subband (permittivity 12.9) adds factors 2.5 and 1.6, and the finite $\xi$ adds 1.16 and 1.34. Multiplied together, these three factors lower the exponent between 7 and 14 nm from 6 to about 4.5. The barrier factor uses band-edge masses; letting both masses vary linearly with energy on the scale of the gaps (1.5 and 3.1 eV) reduces it to about 3.9 and 2.1 and moves the exponent to about 4.7. Band bending by donors outside the well, discussed below, is not included, and its sign depends on where the donors sit. A self-consistent Hartree solution shifts the exponent by about $-0.5$ for donors shared equally between the sides, by about $-2$ for donors on the rough side, which pull the electrons onto that wall, and by about $+2$ for donors on the smooth side. Donors inside the well, treated as screened charges in the Born approximation for bulk GaAs, limit the mobility to about $5.7\times10^3$ cm$^2$/Vs. This is below even the uncorrected roughness value of $7.2\times10^3$ at 7 nm, so roughness can dominate over this range only if the donors sit away from the well. The electron charge in the well is then no longer neutralized locally and bends the bands. For donors shared equally between the two sides, and electron charge taken as uniform across the well, the bend from centre to wall is $n_3d^2/(8\varepsilon)$, with $\varepsilon$ the full permittivity. This estimate gives 35 meV at 20 nm, against a subband spacing of 42 meV for hard walls and 34 meV for the 1 eV barrier, so the flat-bottomed well fails there. The finite barrier alone moves the opening of the second subband to just under 20 nm, and the bending moves it to about 18 nm. The donor-limited path in bulk is $k_0\mu\hbar/e\approx93$ nm, far below 8.2 mm. The wide-film rows thus display the model's limit and do not predict the conductivity of doped GaAs.

Numbers in the example were calculated in double precision.
